# Why covalency leaves the LaAlO3/SrTiO3 interface charge at half an electron

## What symmetry allows

Let $P$ be the polarization of a bulk insulator along the growth axis $z$, and $A$ the area of its in-plane cell. The ratio $p=PA/e$, with $e>0$, is dimensionless. It is defined only up to an integer: moving a core of charge $Z$ by one lattice period changes $p$ by $Z$, and moving a doubly filled orbital changes it by 2. A mirror $z\to-z$ turns $p$ into $-p$. In a crystal with this mirror the two values must therefore be equivalent:

$$p=-p+n\quad\Rightarrow\quad p=\frac n2,\qquad n\ \text{integer}.$$

The allowed classes are 0 and 1/2. Covalency is a continuous change of the electronic state, and it cannot carry $p$ from one class to the other while the gap stays open and the mirror survives. For growth along [001], the case treated here, ionic LaAlO3 belongs to the class 1/2 and SrTiO3 to the class 0, so covalent LaAlO3 and SrTiO3 do too.

The half electron is thus a statement about the position of charge, not about the charge on an ion. It applies to full compensation, meaning zero macroscopic field in the film. A defect-free film of finite thickness transfers less.

## Counting Wannier centres

Wannier functions localized along $z$ divide the filled bands into orbitals that each hold two electrons. With lengths in units of the cell height $c$,

$$p=\sum_i Z_i z_i-2\sum_w z_w ,$$

where $Z_i$ are core charges and $z_w$ are the centres. The O 2s electrons are counted in the core, so the charges are La $+3$, Al $+3$, Sr $+2$, Ti $+4$ and O $+4$. Each oxygen contributes three filled 2p orbitals.

Put the LaO plane at $z=0$ and the AlO2 plane at $z=1/2$. The first holds three centres, the second six:

$$p_{\rm LAO}=\tfrac12(3+4+4)-2\left(3\cdot0+6\cdot\tfrac12\right)=5.5-6=-\tfrac12 .$$

For SrO at 0 and TiO2 at 1/2,

$$p_{\rm STO}=\tfrac12(4+4+4)-6=0 .$$

Covalency gives the oxygen orbitals tails on the cations. Individual centres may then leave their plane, but the mirror through that plane pairs a shift $+u$ with a shift $-u$, and the sum stays put.

## From bulk polarization to interface charge

Group the cores and Wannier orbitals of each bulk cell into a neutral unit with charges $q_i$ (in units of $e$) at $z_i$. The charge of one unit lying below height $z$ is $N(z)=\sum_i q_i\theta(z-z_i)$, where $\theta$ is the unit step. Integrating between distant limits $\pm L$ gives

$$\int_{-L}^{L}N\,dz=\sum_i q_i(L-z_i)=-\sum_i q_iz_i=-p,$$

because $\sum_i q_i=0$. In a periodic row of units, averaging the total cumulative charge over one cell collects the whole integral of one unit, so the average is $-p$. The spread of an orbital does not matter, since its dipole depends only on its centre.

Now stack SrO–TiO2 cells and continue with LaO–AlO2 cells. With filled valence bands every cell is a neutral unit. Orbitals near the junction deform, but each still carries charge $-2$, so no net charge is left over. The step in the averaged cumulative charge is the bound interface charge per in-plane cell:

$$\sigma_{\rm b}=(-p_{\rm LAO})-(-p_{\rm STO})=p_{\rm STO}-p_{\rm LAO}=+\tfrac12 .$$

By Gauss's law, the field vanishes on both sides if free charge $-1/2$ is added, which is half an electron per cell. The AlO2 surface needs the opposite charge.

Termination selects the integer. For SrO against AlO2, the LaAlO3 cell starts with AlO2 at 0 and LaO at 1/2. The planes carry formal charges $-1$ and $+1$, so $p_{\rm LAO}=+1/2$ and $\sigma_{\rm b}=-1/2$. That interface calls for half a hole.

## Where the plane-charge argument goes wrong

A tempting argument halves the actual charge of a bulk LaO plane. A tight-binding model shows what this misses. It has three p orbitals per oxygen, one s-like orbital per cation, and no cation–cation hopping. A finite stack of 8 SrTiO3 and 8 LaAlO3 cells was diagonalized with no macroscopic field. The SrTiO3 parameters were held fixed while the La–O and Al–O hoppings varied.

| Covalent bonds in LaAlO3 | La, Al charge ($e$) | LaO plane ($e$) | Half plane ($e$) | Interface ($e$) |
|---|---:|---:|---:|---:|
| none | 3.000, 3.000 | 1.000 | 0.500 | 0.500 |
| Al–O | 3.000, 2.632 | 1.123 | 0.561 | 0.500 |
| La–O | 2.653, 3.000 | 0.769 | 0.384 | 0.500 |
| both | 2.653, 2.632 | 0.891 | 0.446 | 0.500 |

The Wannier centres of the separate bulk crystal give $p_{\rm LAO}=-0.500$ in every row, although individual centres move by up to about 0.03 cell.

Covalency lowers the cation charges but can raise the plane charge. Aluminium gains $3-2.632=0.368$ electron from six equivalent bonds, two of which reach oxygen in LaO planes. Those planes lose $0.368/3=0.123$ electron per cell, and their charge rises to 1.123. Lanthanum gains 0.347 electron from twelve bonds, eight of which cross to AlO2 planes. The LaO plane gains $0.347\times2/3=0.231$ electron, and its charge falls to 0.769.

The error lies in using bulk charges for planes that have a different neighbour. Suppose electrons are exchanged between adjacent planes only. Let each LaO plane in bulk receive $\tau_L$ electrons from either side, each SrO plane $\tau_S$, and the interfacial LaO plane $\tau_i$ from TiO2. The bulk plane charges are

$$q_{\rm LaO}=1-2\tau_L,\qquad q_{\rm SrO}=-2\tau_S .$$

Cutting both bulks without changing their planes gives average cumulative charges $q_{\rm SrO}/2$ and $q_{\rm LaO}/2$, hence a step

$$\sigma_{\rm cut}=\frac{q_{\rm LaO}-q_{\rm SrO}}2=\frac12-\tau_L+\tau_S .$$

The actual interfacial LaO charge is $1-\tau_L-\tau_i$, which exceeds its bulk value by $\tau_L-\tau_i$. The actual TiO2 charge is $\tau_S+\tau_i$ instead of $2\tau_S$, an excess of $\tau_i-\tau_S$. Together they add $\tau_L-\tau_S$, and

$$\sigma_{\rm b}=\left(\frac12-\tau_L+\tau_S\right)+(\tau_L-\tau_S)=\frac12 .$$

The interfacial transfer $\tau_i$ cancels because a bond moves charge without creating it.

In the La–O case, $q_{\rm SrO}=0.039$, so the cut planes give $(0.769-0.039)/2=0.365$. The interfacial TiO2 and LaO planes deviate from bulk by 0.074 and 0.061. Their sum, 0.135, restores 0.500.

## When the half survives

**The gap must stay open.** In this model covalency cannot close the bulk gap. Let $E_O$ be the top of the bare oxygen band and $E_C$ the lowest cation level, with $E_C>E_O$. At each wavevector there are nine oxygen orbitals. Within their space the energy never exceeds $E_O$, so by the min–max principle at least nine eigenvalues lie at or below $E_O$. Within the cation space the energy is at least $E_C$, so all remaining eigenvalues lie at or above $E_C$. Cation–oxygen hopping thus leaves a gap of at least $E_C-E_O$. Real crystals also have cation–cation hopping, and there the gap must be established separately.

**The bulk must not be polar.** Strengthening the upward Al–O hopping by 40% and weakening the downward one by 40% breaks the mirror. The stack then carries 0.446, and the Wannier centres predict the same 0.446. Inversion symmetry can replace the mirror, since it also reverses $p$. Octahedral tilts that keep inversion and the gap therefore leave the half intact when they are switched on continuously.

**Stoichiometry must be kept.** Exchanging the La and Sr planes next to the junction, with nearby levels shifted by up to 1 eV, left the charge at 0.500. The exchange creates a dipole but no net charge. Replacing a fraction $x$ of a La plane by Sr, with no La going the other way, removes core charge $x$ and gives $\sigma_{\rm b}=1/2-x$ for filled valence bands.

**Screening does not shift the target.** Let $s$ be the number of compensating electrons per cell. To linear order the bound charge falls in proportion to the field $F$ in the film, so

$$F\propto\frac{1/2-s}{\varepsilon},$$

where $\varepsilon$ is the permittivity. Screening weakens the field of a wrong $s$, but the zero remains at $s=1/2$. Self-consistent electrostatics of the stack, interpolated between $s=0.48$ and $0.51$, put the zero at 0.500 for the La–O case and for both bonds covalent. The orbitals there screen by a factor of about 1.2 in both cases, on top of an assumed background permittivity of 4.

## How large the effect is in a film

Take rough values for LaAlO3 on SrTiO3: $a=0.3905$ nm, $c=0.379$ nm, film permittivity $\varepsilon_r=24$ and SrTiO3 gap $E_g=3.2$ eV. The ideal charge density is

$$\sigma_0=\frac{e}{2a^2}=52.5\ \mu{\rm C/cm^2},$$

or $3.28\times10^{14}$ electrons per cm². Without compensation the field is $\sigma_0/(\varepsilon_0\varepsilon_r)=24.7$ MV/cm, a drop of 0.937 V per cell.

Let a fraction $f$ of the ideal charge move from the surface valence band to the SrTiO3 conduction band, with the valence bands of the two oxides aligned. The full drop across thickness $d$ is $D=\sigma_0d/(\varepsilon_0\varepsilon_r)$. The remaining field stores energy $\sigma_0D(1-f)^2/2$ per area, and the transfer costs $\sigma_0fE_g/e$. Dividing by $\sigma_0$,

$$W=\frac D2(1-f)^2+f\frac{E_g}{e},\qquad \frac{dW}{df}=-D(1-f)+\frac{E_g}{e}.$$

The second derivative, $D$, is positive, so a zero of the slope is a minimum:

$$f=1-\frac{E_g}{eD}=1-\frac{d_c}{d},\qquad d_c=\frac{\varepsilon_0\varepsilon_rE_g}{e\sigma_0}.$$

For $d<d_c$ the slope is positive throughout $0\le f\le1$, and nothing is transferred. Here $d_c=1.29$ nm, or $3.2/0.937=3.42$ cells, so four is the first whole number of cells above threshold. Ten cells transfer $f=1-3.42/10=0.658$, or $2.16\times10^{14}$ cm⁻². The half is approached only for $d\gg d_c$.

The sizes of several neglected effects can be estimated:

- **Confinement and filling.** At ten cells, in a triangular well with half the interface field and a constant SrTiO3 permittivity of 300, the lowest subband lies at 0.059 eV for an out-of-plane mass of $10m_e$ and at 0.143 eV for $0.7m_e$. The half-field well is a rough device: solving the one-subband well self-consistently gives about 0.08 and 0.19 eV. For the heavy mass the out-of-plane bandwidth is only about 0.1 eV, so the parabolic value is itself approximate. Filling one band of in-plane mass $0.7m_e$ costs 0.738 eV. Adding the heavy-mass subband and filling energies to $E_g$ lowers $f$ to 0.583. Since 0.738 eV far exceeds the subband spacing, several subbands would fill and the filling energy would be smaller. A self-consistent well at 300 K with one band heavy out of plane and two bands light out of plane (masses $0.7m_e$ and $10m_e$ by direction) puts the Fermi level about 0.22 eV above the interface band edge, which gives $f\approx0.63$. The interface field is about 1 MV/cm even with this permittivity. SrTiO3 saturates at such fields, which can raise the subband energies by roughly a factor of two. The holes left at the surface also cost energy, which is not included above: one hole band of mass $1$ to $2m_e$ needs 0.52 to 0.26 eV at this density and would lower $f$ by a further 0.03 to 0.05.
- **Alignment and permittivity.** A band offset of 0.3 eV moves the threshold by 0.32 cell. Film permittivities of 20 and 30 give 2.85 and 4.27 cells. The thermal energy at 300 K corresponds to 0.03 cell.
- **Tunnelling.** A WKB estimate with a tunnelling mass of $0.4m_e$, a LaAlO3 gap of 5.6 eV and a two-band dispersion inside the gap gives a transmission of $3\times10^{-4}$ through the film at threshold. A parabolic barrier measured from the conduction band gives only $6\times10^{-8}$ with the same mass and gap, so even the order of magnitude depends on the assumed dispersion. A transfer time would also need an attempt rate.
- **Breakdown.** The field left at ten cells is 8.4 MV/cm, above a rough bulk breakdown strength of 5 MV/cm. That value does not carry over directly to a film a few nanometres thick: the whole drop is 3.2 V, less than the 5.6 eV gap, so avalanche multiplication cannot occur, and tunnelling and defect formation set the limit instead.

## Real interfaces and what to do

Conduction in real samples typically sets in near four cells, close to this estimate. The agreement is only weak evidence for the mechanism: the estimate moves by more than a cell over the permittivities tried above, and the film field at that thickness is so high that defect formation and leakage can compete with the transfer. Mobile densities are often a few $10^{13}$ cm⁻² (a rough figure), well below the ideal value. The model does not determine how much of that difference is trapped charge, defects or incomplete transfer. Its s-like Ti orbital and round energy levels also make the ion charges illustrative; the half does not depend on them.

The estimate also assumes a defect-free surface. A neutral oxygen atom leaves with its core ($+4$) and four of the six electrons in its three filled orbitals. The orbitals are gone, so the other two electrons are released, and the vacancy has charge $+2$ once they move away. One surface vacancy per four cells can therefore supply the entire half electron, without transfer from the valence band.

For design, use $e/(2a^2)$ as the magnitude of the zero-field target for a stoichiometric (001) LaAlO3 film on SrTiO3 when both bulks keep their mirror or inversion symmetry, and do not rescale it by Born, Mulliken or other ionic charges. For another pair of oxides or another growth direction, find the target from the difference of the two bulk polarizations, with cells chosen to match the actual termination; for SrZrO3 on SrTiO3 (001) it is zero provided the film, strained by several percent, stays non-polar. Correct the target for net cation substitution $x$ and for any bulk polarization that persists at zero field. Estimate the electronically transferred part from $1-d_c/d$, then include the band filling of both the interface electrons and the surface holes. If the band-pinned field $E_g/(ed)$ exceeds the breakdown strength, as it does below about 6.4 nm for 5 MV/cm, treat the defect-free model with caution: the bulk value is only a warning sign for films this thin, but defects and leakage may then take over. Carrier density alone cannot identify the source of the compensation. The numerical output below lists the model parameters and results.

## Values computed for the example and the checks

```
Model levels (eV): Sr 10, La 9, Ti 6, Al 8, O 0
O-O hopping sigma, pi: 0.2, -0.05 eV
Sr-O, Ti-O hopping: 0.8, 1.6 eV
Stack: 8 SrTiO3 cells + 8 LaAlO3 cells
SrTiO3 formal polarization: 0.0000 e/cell
[ionic] La-O, Al-O hopping 0.0, 0.0 eV; gap 6.02 eV
  ion charges La 3.000, Al 3.000 e; LaO plane 1.000 e
  half plane charge 0.500; stack interface charge 0.5000 e
  formal polarization -0.5000 e/cell; max centre shift 0.0000 cell
[Al-O] La-O, Al-O hopping 0.0, 2.2 eV; gap 6.02 eV
  ion charges La 3.000, Al 2.632 e; LaO plane 1.123 e
  half plane charge 0.561; stack interface charge 0.5000 e
  formal polarization -0.5000 e/cell; max centre shift 0.0008 cell
[La-O] La-O, Al-O hopping 1.6, 0.0 eV; gap 6.02 eV
  ion charges La 2.653, Al 3.000 e; LaO plane 0.769 e
  half plane charge 0.384; stack interface charge 0.5000 e
  formal polarization -0.5000 e/cell; max centre shift 0.0283 cell
[both] La-O, Al-O hopping 1.6, 2.2 eV; gap 6.02 eV
  ion charges La 2.653, Al 2.632 e; LaO plane 0.891 e
  half plane charge 0.446; stack interface charge 0.5000 e
  formal polarization -0.5000 e/cell; max centre shift 0.0283 cell
[La-O] SrO bulk plane 0.0388 e; truncated planes 0.3650 e
  interface TiO2, LaO deviations: 0.0742, 0.0608 e
  sum of all interface deviations: 0.1350 e
Polar LaAlO3, Al-O bond skew 0.4: stack 0.4458, Wannier 0.4458 e
La/Sr exchange + shifted levels: 0.5000 e
Self-consistent stack, background permittivity 4:
  [La-O] zero field at s = 0.5000 e; orbital screening 1.173
  [both] zero field at s = 0.5000 e; orbital screening 1.224
Rough inputs: a 0.3905 nm, c 0.379 nm, eps LAO 24, STO 300
  gaps STO 3.2, LAO 5.6 eV; T 300 K
Ideal charge: 52.5 uC/cm2 = 3.28e+14 cm^-2
Uncompensated field: 24.7 MV/cm; drop 0.937 V/cell
Critical thickness: 1.29 nm = 3.42 cells
Transferred fraction at 10 cells: 0.658; density 2.16e+14 cm^-2
Rough masses: light 0.7, heavy 10, tunnel 0.4 m_e
Subband energy at 10 cells: heavy 0.059, light 0.143 eV
One-band filling energy 0.738 eV; thermal energy 0.0259 eV
Fraction with confinement and one-band filling: 0.583
Band offset 0.3 eV moves threshold by 0.32 cells; kT by 0.028
Threshold for eps 20, 30: 2.85, 4.27 cells
WKB exponent at threshold 8.06; transmission 3.2e-04
Field left at 10 cells 8.44 MV/cm; rough breakdown 5 MV/cm
```
